LEVELLER DEPLETION PROFILE IN A PLATED FEATURE

**Statement**

A leveller diffuses from the mouth of a feature towards its bottom and is consumed on the side walls at a rate proportional to its local concentration. Let z be the depth below the mouth, H the depth of the feature, C(z) the leveller concentration, C₀ its value at the mouth, D the diffusion coefficient and k the consumption constant of the wall (a velocity).

(a) In a feature with parallel walls and negligible uptake at the bottom,

C(z)/C₀ = cosh((H − z)/λ) / cosh(H/λ),

with λ = √(D w/(2k)) in a trench of width w and λ = √(D r/(2k)) in a round via of radius r.

(b) In a V-groove of half-angle α, whose walls meet at depth H,

C(z)/C₀ = I₀(2√((H − z)/ℓ)) / I₀(2√(H/ℓ)), with ℓ = D sin α / k.

Here I₀ is the modified Bessel function of the first kind and order zero.

(c) Define the depletion contrast as Γ = 1 − C(H)/C₀. With parallel walls Γ = 1 − 1/cosh(H/λ), which exceeds 0.352 if and only if H > λ. The V-groove exceeds the same contrast if and only if H > 0.482 ℓ.

**Premises and conventions**

1. The leveller moves in the feature by Fick diffusion with constant D. Convection, migration and reactions in the liquid are left out.

2. The concentration is stationary, and the walls are treated as fixed while it is calculated.

3. Each wall consumes leveller with the flux kC, in amount per wall area and time. The constant k is the same everywhere on the side walls.

4. The concentration is C₀ over the whole plane of the mouth.

5. C depends on depth alone, so it is uniform over each horizontal cross-section. This is called the slice premise. It is examined below for the trench and for the V-groove.

6. Trench and groove are long, and quantities are counted per unit length along them. The half-angle α is measured between the vertical mid-plane and one wall, with 0 < α < π/2.

**Proof of (a): parallel walls**

Consider the slice of a trench between z and z + dz. The downward diffusive flow per unit length is −D w C′(z), where the prime denotes d/dz. The flow entering at z minus the flow leaving at z + dz is D w C″ dz. In the stationary state this equals the consumption on two walls of height dz, which is 2kC dz. Hence

D w C″ = 2kC, or C″ = C/λ² with λ² = D w/(2k).

In a via the cross-section is πr² and the wall area of the slice is 2πr dz. The balance is

D πr² C″ = 2πr kC, or C″ = C/λ² with λ² = D r/(2k).

Both cases have the general solution

C = A cosh((H − z)/λ) + B sinh((H − z)/λ).

Let the bottom consume leveller with its own constant k_b. The flux arriving there is −D C′(H), so the boundary condition is −D C′(H) = k_b C(H). Since C′(H) = −B/λ and C(H) = A, this gives B = βA with β = k_b λ/D. The condition C(0) = C₀ then fixes A, and

C(z)/C₀ = [cosh((H − z)/λ) + β sinh((H − z)/λ)] / [cosh(H/λ) + β sinh(H/λ)].

For β → 0 this becomes the profile in (a). In the denominator the bottom term is β tanh(H/λ) times the wall term, and in the numerator the corresponding factor is no larger, because tanh increases and H − z ≤ H. "Negligible bottom uptake" therefore means β tanh(H/λ) ≪ 1.

If the bottom has the same constant as the walls, k_b = k, then β = kλ/D. Inserting k/D = w/(2λ²) for the trench gives β = w/(2λ). Inserting k/D = r/(2λ²) for the via gives β = r/(2λ).

**The slice premise in a trench**

Let x be the horizontal distance from the mid-plane. The function

cos(qx) cosh(q(H − z))

satisfies Laplace's equation and has no flux through the bottom. The wall condition −D ∂C/∂x = kC at x = w/2 requires

q tan(qw/2) = k/D.

Put y = qw/2 and take the root with 0 < y < π/2, for which the function is positive across the trench. Then k = 2D y tan y / w, and the decay length 1/q = w/(2y) obeys

(1/q)²/λ² = tan y / y.

The root condition reads y tan y = kw/(2D). As kw/(2D) → 0, y → 0 and tan y / y → 1. The decay length of this two-dimensional mode thus tends to λ when kw/(2D) is small.

**Proof of (b): the V-groove**

Measure the height s = H − z upwards from the apex. The width at height s is 2s tan α, and the mouth has the width W = 2H tan α. A slice of height ds touches two strips of wall, each of length ds/cos α.

The flow towards the apex through height s is D · 2s tan α · dC/ds. It enters the slice at s + ds and leaves it at s, and the difference is consumed on the walls:

d/ds (2D s tan α dC/ds) = 2kC/cos α.

Division by 2D tan α gives

d/ds (s dC/ds) = C/ℓ, with ℓ = D sin α/k.

Seek a power series C = Σ aₙ sⁿ. The left side is Σ n² aₙ sⁿ⁻¹, so comparison of the coefficients of sⁿ⁻¹ gives n² aₙ = aₙ₋₁/ℓ. Hence aₙ = a₀/((n!)² ℓⁿ), and

C = a₀ Σ (s/ℓ)ⁿ/(n!)² = a₀ I₀(2√(s/ℓ)).

The second independent solution is K₀(2√(s/ℓ)), with K₀ the modified Bessel function of the second kind. It diverges at s = 0, and there s dC/ds tends to −1/2, which would be a line source of leveller at the apex. The premises contain no such source, so this solution is excluded. The condition C = C₀ at s = H fixes a₀ and yields (b).

The leveller consumed by both walls must equal the flow through the mouth. Since the derivative of I₀ is I₁, the modified Bessel function of order one, the flow per unit length is

J = D W C₀ I₁(2√(H/ℓ)) / [√(ℓH) I₀(2√(H/ℓ))].

**Proof of (c): contrast, and comparison of the shapes**

At the bottom of a parallel-walled feature C(H)/C₀ = 1/cosh(H/λ). This decreases as H/λ grows, and at H = λ it equals 0.648. That proves the first criterion. For H ≪ λ the contrast tends to H²/(2λ²), so it vanishes as the square of the depth.

At the apex of the groove C(H)/C₀ = 1/I₀(2√(H/ℓ)), which also decreases with H. It equals 1/cosh(1) when H/ℓ solves I₀(2√(H/ℓ)) = cosh(1). The root is H/ℓ = 0.482, which proves the second criterion.

Now compare a groove with a trench that has the same depth H and the same mouth width W. Let λ_W = √(D W/(2k)) be the length for the trench. With W = 2H tan α,

H/ℓ = (H/λ_W)²/cos α.

Write η = H/λ_W. Because cos α < 1, I₀(2√(H/ℓ)) > I₀(2η). The two series

I₀(2η) = Σ η²ⁿ/(n!)² and cosh η = Σ η²ⁿ/(2n)!

have equal first terms, and (2n)! > (n!)² for every n ≥ 1. Therefore I₀(2η) > cosh η, and the apex of the groove is more depleted than the bottom of the trench.

**Numerical illustration: nickel plating in a V-groove**

Take a model groove that is being plated with nickel. All parameters are assumed: depth H = 20 µm, half-angle α = 15°, diffusion coefficient D = 5 × 10⁻⁶ cm²/s and wall constant k = 10⁻³ cm/s.

The mouth width is W = 2H tan α = 10.7 µm. The groove length is ℓ = D sin α/k = 12.9 µm, so H/ℓ = 1.55. This lies above the threshold 0.482. The trench of equal mouth width has λ_W = 16.4 µm and H/λ_W = 1.22.

Values of C/C₀ from (b) and (a):

| z/H | V-groove | trench of equal W and H |
|---|---|---|
| 0 | 1 | 1 |
| 1/4 | 0.781 | 0.786 |
| 1/2 | 0.594 | 0.647 |
| 3/4 | 0.438 | 0.568 |
| 1 | 0.307 | 0.542 |

The contrast is Γ = 0.693 in the groove and 0.458 in the trench.

To turn depletion into a nickel growth rate, assume a linear inhibition law v = v₀(1 − φC/C₀), where v₀ is the rate without leveller and φ = 0.6 is an assumed strength. The ratio of the rate at the apex to that at the mouth is

v(H)/v(0) = (1 − φC(H)/C₀)/(1 − φ) = 2.04.

In this model nickel grows faster at the apex than at the mouth.

**The slice premise in this groove**

The error of the slice premise can be bounded for the chosen angle. Use polar coordinates about the apex, with ρ the distance from it and θ the angle from the mid-plane, and consider

P(ρ, θ) = Σ cₙ ρⁿ cos(nθ), n = 0 to 6, with c₀ = 1 and cₙ = cₙ₋₁ (k/D) cos((n − 1)α)/(n sin(nα)).

Each term satisfies Laplace's equation. The wall condition −(D/ρ) ∂P/∂θ = kP at θ = α requires, for the power ρⁿ⁻¹,

D n cₙ sin(nα) = k cₙ₋₁ cos((n − 1)α).

The recursion ensures this for n = 1 to 6. The one remaining term, k c₆ ρ⁶ cos(6α), vanishes because 6α is a right angle. By symmetry the other wall condition holds too, so P solves the two-dimensional problem apart from the condition at the mouth.

On the mouth plane let x be the distance from the mid-plane. There ρⁿ cos(nθ) is the real part of (H + ix)ⁿ, whose derivative with respect to x is −nρⁿ⁻¹ sin((n − 1)θ). For 0 ≤ θ ≤ α and n ≤ 6 the angle (n − 1)θ is below a right angle, so no term of P increases with x. On the mouth P therefore lies between its value P_w at the wall and its larger value P_m on the mid-plane.

Let c = C/C₀ be the two-dimensional solution with c = 1 on the mouth and finite ∫|∇c|² over the cross-section. Put u = P/P_w − c. Then u ≥ 0 on the mouth, ∇²u = 0 inside, and ∂u/∂n = −ku/D on the walls, with n the outward normal. Let v = min(u, 0), which is zero on the mouth. Multiplying ∇²u = 0 by v and integrating by parts gives

0 = −(k/D) ∫ v² (over the walls) − ∫ |∇v|² (over the cross-section).

Both integrals must vanish, so v = 0 and c ≤ P/P_w everywhere. The same argument with u = c − P/P_m gives c ≥ P/P_m. At the apex P = 1, and thus

1/P_m ≤ c(apex) ≤ 1/P_w.

For the assumed parameters the bounds are 0.3078 and 0.3144, while the slice formula gives 0.3072. The largest relative difference between the slice formula and the two-dimensional solution at the apex that these bounds permit is 2.3 percent.